# Supply Voltage Lost in the Contacts of a Two-Dimensional Transistor: a program that tests the result

```python
"""
Result under test: two contacts of width-normalised resistance Rc, carrying a
current per width J from a supply V, lose the fraction 2*J*Rc/V of that supply;
at fixed J a loss fraction f requires Rc = f*V/(2*J) for each contact.
Symbols: J in A/m, Rc in ohm m, V in volts, n = electrons per area,
eta = (Fermi level - band edge)/(k T), g_v = number of equivalent valleys.
The program also sizes gate-drive loss, the ballistic resistance floor and the
saturation of a thermionic contact, for rough monolayer MoS2 parameters.
All internal quantities are SI.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

e, h, hbar, kB = const.e, const.h, const.hbar, const.k
OHM_UM = 1e-6          # one ohm micrometre in ohm metre
MA_UM = 1e3            # one milliampere per micrometre in A/m

# Inputs
supply = 0.7
current = 1.0 * MA_UM
contact = 100.0 * OHM_UM
target = 0.10
mass = 0.5 * const.m_e
valleys = 2
density = 1e17         # 1e13 per square centimetre
temperature = 300.0
hot_temperature = 358.0
gate_thickness = 1e-9  # capacitance-equivalent thickness, SiO2 permittivity
oxide_permittivity = 3.9


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# Elementary voltage budget
drop = 2 * current * contact
fraction = drop / supply
limit = target * supply / (2 * current)
channel_voltage = supply - drop


def circuit(r_source, r_drain, j=None, r_channel=None):
    """Nodal solution for unequal strips joined sideways by resistors.

    The channel is a current source (j) or a resistor (r_channel).
    Returns lost voltage fraction, source drop, current and contact power,
    the last two per width.
    """
    widths = np.array([0.2, 0.5, 0.3, 1.0]) * 1e-6
    count = len(widths)
    matrix = np.zeros((2 * count, 2 * count))
    injected = np.zeros(2 * count)

    def link(a, b, g):
        matrix[a, a] += g
        matrix[b, b] += g
        matrix[a, b] -= g
        matrix[b, a] -= g

    for i, w in enumerate(widths):
        s, d = i, count + i
        matrix[s, s] += w / r_source
        matrix[d, d] += w / r_drain
        injected[d] += supply * w / r_drain
        if r_channel is None:
            injected[d] -= j * w
            injected[s] += j * w
        else:
            link(s, d, w / r_channel)
        if i + 1 < count:
            link(s, s + 1, 1e-3)
            link(d, d + 1, 1e-3)
    nodes = np.linalg.solve(matrix, injected)
    vs, vd = nodes[:count], nodes[count:]
    total = widths.sum()
    lost = 1 - np.sum(widths * (vd - vs)) / (total * supply)
    flow = np.sum(widths * vs / r_source) / total
    power = np.sum(widths * (vs**2 / r_source
                             + (supply - vd)**2 / r_drain)) / total
    return lost, np.sum(widths * vs) / total, flow, power


lost, source_drop, flow, contact_power = circuit(contact, contact, j=current)
assert close(lost, fraction, 1e-9)
assert close(source_drop, current * contact, 1e-9)
assert close(contact_power / (supply * flow), fraction, 1e-9)
# Unequal contacts with the same sum lose the same voltage.
assert close(circuit(0.5 * contact, 1.5 * contact, j=current)[0],
             fraction, 1e-9)
limit_numeric = brentq(lambda r: circuit(r, r, j=current)[0] - target,
                       1e-6, 2e-4, xtol=1e-15)
assert close(limit_numeric, limit, 1e-7)

# Fixed applied voltages, channel of constant resistance
r_channel = channel_voltage / current
limit_linear = target * r_channel / (2 * (1 - target))
current_linear = supply / (r_channel + 2 * limit_linear)
numeric = brentq(lambda r: circuit(r, r, r_channel=r_channel)[0] - target,
                 1e-6, 2e-4, xtol=1e-15)
assert close(numeric, limit_linear, 1e-7)
assert close(circuit(numeric, numeric, r_channel=r_channel)[2],
             current_linear, 1e-7)

# Fixed applied voltages, saturated channel with fixed source-end velocity
capacitance = oxide_permittivity * const.epsilon_0 / gate_thickness
velocity = current / (e * density)
gain = capacitance * velocity
inner_overdrive = e * density / capacitance
outer_overdrive = inner_overdrive + current * contact
limit_saturated = target * supply / (2 * gain * outer_overdrive
                                     - target * supply * gain)
current_saturated = gain * outer_overdrive / (1 + gain * limit_saturated)


def saturated_current(r):
    return brentq(lambda j: j - gain * (outer_overdrive
                                        - circuit(r, r, j=j)[1]),
                  1.0, 5e3, xtol=1e-9)


assert close(saturated_current(contact), current, 1e-8)
numeric = brentq(lambda r: circuit(r, r, j=saturated_current(r))[0] - target,
                 1e-6, 2e-4, xtol=1e-14)
assert close(numeric, limit_saturated, 1e-6)
assert close(saturated_current(numeric), current_saturated, 1e-6)
# The drain voltage inside the contacts exceeds the gate overdrive there.
assert channel_voltage > inner_overdrive
assert (1 - target) * supply > (outer_overdrive
                                - current_saturated * limit_saturated)


# Ballistic transport in a parabolic two-dimensional band
def fermi_half(eta):
    top = np.sqrt(max(eta, 0) + 40)
    return 4 / np.sqrt(np.pi) * quad(
        lambda t: t * t * expit(eta - t * t), 0, top, limit=200)[0]


def fermi_minus_half(eta):
    top = np.sqrt(max(eta, 0) + 40)
    return 2 / np.sqrt(np.pi) * quad(
        lambda t: expit(eta - t * t), 0, top, limit=200)[0]


def band_density(t):
    return valleys * mass * kB * t / (np.pi * hbar**2)


def thermal_velocity(t):
    return np.sqrt(2 * kB * t / (np.pi * mass))


def forward_current(eta, t):
    return e * band_density(t) * thermal_velocity(t) * fermi_half(eta) / 2


def conductance(eta, t):
    return (e**2 * band_density(t) * thermal_velocity(t)
            * fermi_minus_half(eta) / (2 * kB * t))


def equilibrium_eta(n, t):
    x = n / band_density(t)
    return x + np.log(-np.expm1(-x))


def ballistic_resistance(n, t):
    return 1 / conductance(equilibrium_eta(n, t), t)


def k_space(eta, t):
    """Forward-moving density and current by direct summation over k."""
    scale = np.sqrt(2 * mass * kB * t) / hbar
    step = 0.02
    u = (np.arange(350) + 0.5) * step
    ux, uy = np.meshgrid(u, u, indexing="ij")
    occupied = expit(eta - ux**2 - uy**2)
    weight = 2 * (2 * valleys) * (scale * step / (2 * np.pi))**2
    return (weight * occupied.sum(),
            e * weight * np.sum(occupied * hbar * scale * ux / mass))


thermal_voltage = kB * temperature / e
eta_eq = equilibrium_eta(density, temperature)
floor_pair = ballistic_resistance(density, temperature)
floor_cold = h / (2 * e**2) * np.sqrt(np.pi / (2 * valleys * density))
floor_hot = ballistic_resistance(density, hot_temperature)
floor_dense = ballistic_resistance(2 * density, temperature)

assert close(2 * k_space(eta_eq, temperature)[0], density, 1e-3)
delta = 0.02
slope = (k_space(eta_eq + delta / 2, temperature)[1]
         - k_space(eta_eq - delta / 2, temperature)[1]) / (
             delta * thermal_voltage)
assert close(1 / slope, floor_pair, 1e-3)

# Explicit count of hard-wall transverse modes in a wide strip at T = 0.
strip = 20e-6
fermi_k = np.sqrt(2 * np.pi * density / valleys)
mode_k = np.arange(1, 20000) * np.pi / strip
modes = valleys * np.count_nonzero(mode_k <= fermi_k)
assert close(strip * h / (2 * e**2 * modes), floor_cold, 1e-3)
assert close(ballistic_resistance(density, 3.0), floor_cold, 1e-3)

# Largest current when only forward-moving states hold the given density
eta_injection = equilibrium_eta(2 * density, temperature)
ballistic_current = forward_current(eta_injection, temperature)
forward_density, forward_sum = k_space(eta_injection, temperature)
assert close(forward_density, density, 1e-3)
assert close(forward_sum, ballistic_current, 1e-3)
assert ballistic_current > current

# Thermionic source contact whose small-bias resistance equals the given Rc
boltzmann_current = thermal_voltage / contact
eta_barrier = brentq(lambda x: conductance(x, temperature) - 1 / contact,
                     -10, 10)
barrier = -eta_barrier * thermal_voltage
thermionic_current = forward_current(eta_barrier, temperature)


def thermionic_net(eta, voltage):
    return (k_space(eta, temperature)[1]
            - k_space(eta - voltage / thermal_voltage, temperature)[1])


small = 1e-4
small_bias_r = 2 * small / (thermionic_net(eta_barrier, small)
                            - thermionic_net(eta_barrier, -small))
assert close(small_bias_r, contact, 1e-3)
assert close(thermionic_net(eta_barrier, 0.4), thermionic_current, 1e-3)
assert thermionic_current < current
# For a high barrier the saturation current times resistance is k T/e.
high_r = 2 * small / (thermionic_net(-8, small) - thermionic_net(-8, -small))
assert close(thermionic_net(-8, 0.4) * high_r, thermal_voltage, 1e-3)


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


print("INPUTS")
show("Supply", supply, "V", 1)
show("Current per width", current / MA_UM, "mA/um", 1)
show("Resistance of each contact", contact / OHM_UM, "ohm um", 1)
show("Allowed loss", 100 * target, "%", 1)
show("Effective mass", mass / const.m_e, "electron masses", 1)
print(f"Valleys: {valleys}")
show("Electron density", density / 1e17, "1e13/cm2", 1)
show("Temperature", temperature, "K", 0)
show("Capacitance-equivalent thickness", gate_thickness * 1e9, "nm", 1)
show("Relative permittivity for it", oxide_permittivity, "(no unit)", 1)
print("VOLTAGE BUDGET")
show("Drop in one contact", current * contact, "V")
show("Drop in both contacts", drop, "V")
show("Voltage left for channel", channel_voltage, "V")
show("Fraction lost", 100 * fraction, "%", 2)
show("Supplied power", supply * current / MA_UM, "mW/um")
show("Power in both contacts", contact_power / MA_UM, "mW/um")
show("Contact limit at fixed current", limit / OHM_UM, "ohm um", 2)
show("Allowed drop in both contacts", target * supply, "V")
print("FIXED APPLIED VOLTAGES")
show("Constant channel resistance", r_channel / OHM_UM, "ohm um", 1)
show("Contact limit, resistor channel", limit_linear / OHM_UM, "ohm um", 2)
show("Current at that limit", current_linear / MA_UM, "mA/um")
show("Gate capacitance", capacitance * 100, "uF/cm2")
show("Source-end velocity", velocity / 1e4, "1e6 cm/s")
show("Saturated-channel gain g", gain / 1e3, "mS/um")
show("Overdrive inside source contact", inner_overdrive, "V")
show("External gate overdrive", outer_overdrive, "V")
show("Contact limit, saturated channel", limit_saturated / OHM_UM,
     "ohm um", 2)
show("Current at that limit", current_saturated / MA_UM, "mA/um")
print("BALLISTIC AND BARRIER EFFECTS")
show("Ballistic pair resistance, 0 K", floor_cold / OHM_UM, "ohm um", 1)
show("Ballistic pair resistance, 300 K", floor_pair / OHM_UM, "ohm um", 1)
show("Half of it, per contact", floor_pair / 2 / OHM_UM, "ohm um", 1)
show("Half at 358 K", floor_hot / 2 / OHM_UM, "ohm um", 1)
show("Half at 300 K, doubled density", floor_dense / 2 / OHM_UM,
     "ohm um", 1)
show("Reduced Fermi level eta, 300 K", eta_eq, "(no unit)")
show("Ballistic current at given density", ballistic_current / MA_UM,
     "mA/um")
show("Thermal voltage kT/e", thermal_voltage * 1e3, "mV", 2)
show("Thermionic limit, Boltzmann", boltzmann_current / MA_UM, "mA/um")
show("Thermionic limit, Fermi-Dirac", thermionic_current / MA_UM, "mA/um")
show("Barrier for that contact", barrier * 1e3, "meV", 1)
print("ALL CHECKS PASSED")
```

It prints:

```
INPUTS
Supply: 0.7 V
Current per width: 1.0 mA/um
Resistance of each contact: 100.0 ohm um
Allowed loss: 10.0 %
Effective mass: 0.5 electron masses
Valleys: 2
Electron density: 1.0 1e13/cm2
Temperature: 300 K
Capacitance-equivalent thickness: 1.0 nm
Relative permittivity for it: 3.9 (no unit)
VOLTAGE BUDGET
Drop in one contact: 0.100 V
Drop in both contacts: 0.200 V
Voltage left for channel: 0.500 V
Fraction lost: 28.57 %
Supplied power: 0.700 mW/um
Power in both contacts: 0.200 mW/um
Contact limit at fixed current: 35.00 ohm um
Allowed drop in both contacts: 0.070 V
FIXED APPLIED VOLTAGES
Constant channel resistance: 500.0 ohm um
Contact limit, resistor channel: 27.78 ohm um
Current at that limit: 1.260 mA/um
Gate capacitance: 3.453 uF/cm2
Source-end velocity: 6.242 1e6 cm/s
Saturated-channel gain g: 2.155 mS/um
Overdrive inside source contact: 0.464 V
External gate overdrive: 0.564 V
Contact limit, saturated channel: 30.70 ohm um
Current at that limit: 1.140 mA/um
BALLISTIC AND BARRIER EFFECTS
Ballistic pair resistance, 0 K: 36.2 ohm um
Ballistic pair resistance, 300 K: 50.7 ohm um
Half of it, per contact: 25.4 ohm um
Half at 358 K: 27.0 ohm um
Half at 300 K, doubled density: 14.8 ohm um
Reduced Fermi level eta, 300 K: 0.422 (no unit)
Ballistic current at given density: 1.566 mA/um
Thermal voltage kT/e: 25.85 mV
Thermionic limit, Boltzmann: 0.259 mA/um
Thermionic limit, Fermi-Dirac: 0.300 mA/um
Barrier for that contact: 16.2 meV
ALL CHECKS PASSED
```
